# Valley excitation and the speed limit for shuttling past a coupling minimum: verification in Python

```python
"""Valley excitation of an electron shuttled past a minimum of |Delta(x)|.

Result under test:
    P = exp(-pi d^2 / (hbar s v)),  v_max = pi d^2 / (hbar s ln(1/eps))
H = [[0, Delta], [conj(Delta), 0]]; valley splitting = 2|Delta|.
d = minimum of |Delta|, s = |dDelta/dx| there, v = speed, eps = allowed P.
Curvature a of Delta along Delta(0) multiplies the exponent by 1 - kappa/2,
with kappa = a d / s^2, to first order in kappa.
Units: micro-eV, nm, ns; hence speed in nm/ns = m/s.
The reference probabilities come from direct time evolution.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

hbar = const.hbar / const.e * 1e15              # micro-eV ns
k_B = const.k / const.e * 1e6                   # micro-eV / K
mu_B = const.physical_constants["Bohr magneton in eV/T"][0] * 1e6

# Chosen inputs, rough regime of a Si/SiGe shuttling device
d = 10.0              # micro-eV
s = 3.0               # micro-eV / nm
eps = 1e-3
orbital = 1000.0      # micro-eV
mass_ratio = 0.19
sigma = 60.0          # micro-eV, rms of each component of Delta
temperature = 0.1     # K
half_path = 30.0      # nm
g_factor = 2.0
mass = mass_ratio * const.m_e / const.e * 1e6   # micro-eV ns^2 / nm^2
dot_length = hbar / np.sqrt(mass * orbital)     # nm


def landau_zener(speed, gap_half=d, slope=s):
    return np.exp(-np.pi * gap_half**2 / (hbar * slope * speed))


def evolve(coupling, speed, half=200.0, steps=2**16):
    """Upper-state probability after evolution from -half to +half."""
    dx = 2 * half / steps
    x = -half + (np.arange(steps) + 0.5) * dx
    delta = coupling(x)
    size = np.abs(delta)
    angle = size * dx / (hbar * speed)
    U = np.empty((steps, 2, 2), dtype=complex)
    U[:, 0, 0] = U[:, 1, 1] = np.cos(angle)
    U[:, 0, 1] = -1j * np.sin(angle) * delta / size
    U[:, 1, 0] = -1j * np.sin(angle) * np.conj(delta) / size
    while len(U) > 1:
        U = U[1::2] @ U[0::2]
    ends = coupling(np.array([-half, half]))
    phase = ends / np.abs(ends)
    lower_start = np.array([phase[0], -1.0]) / np.sqrt(2)
    upper_end = np.array([phase[1], 1.0]) / np.sqrt(2)
    return abs(np.vdot(upper_end, U[0] @ lower_start))**2


def linear(x):
    return d + 1j * s * x


def curved(along, across, length):
    """Coupling with given second derivatives at x=0; curved part levels off."""
    def coupling(x):
        bump = length**2 * (1 - np.exp(-x**2 / (2 * length**2)))
        return d + along * bump + 1j * (s * x + across * bump)
    return coupling


v_max = np.pi * d**2 / (hbar * s * np.log(1 / eps))

# Landau-Zener probability against time evolution, slow to fast
for factor in (0.7, 1.0, 2.0, 5.0, 10.0):
    speed = factor * v_max
    assert abs(evolve(linear, speed) / landau_zener(speed) - 1) < 3e-3

# A general complex line, with minimum away from the origin
offset, gradient = 20 + 6j, 3 * np.exp(0.7j)
d_line = abs((np.conj(gradient) * offset).imag) / abs(gradient)
found = minimize_scalar(lambda x: abs(offset + gradient * x)**2)
assert abs(np.sqrt(found.fun) / d_line - 1) < 1e-6
P_line = evolve(lambda x: offset + gradient * x, v_max)
P_line_formula = landau_zener(v_max, d_line, abs(gradient))
assert abs(P_line / P_line_formula - 1) < 3e-3

# Speed limit found by root search on the evolved probability
v_root = brentq(lambda v: np.log(evolve(linear, v) / eps),
                0.8 * v_max, 1.3 * v_max, xtol=1e-5)
assert abs(v_root / v_max - 1) < 1e-3

# First-order effect of curvature, at two speeds
small = 0.05
a_small = small * s**2 / d
curvature_slopes = []
for speed in (v_max, 2 * v_max):
    plus = evolve(curved(a_small, 0, 40.0), speed, 240.0)
    minus = evolve(curved(-a_small, 0, 40.0), speed, 240.0)
    exponent = -np.log(landau_zener(speed))
    slope_num = np.log(plus / minus) / (2 * small * exponent)
    curvature_slopes.append(slope_num)
    assert abs(slope_num - 0.5) < 0.01
    plus = evolve(curved(0, a_small, 40.0), speed, 240.0)
    # only second order in small is allowed for perpendicular curvature
    assert abs(np.log(plus / landau_zener(speed))) < exponent * small**2

# Disorder statistics from the dot's density weight and white noise
grid = np.linspace(-8 * dot_length, 8 * dot_length, 8001)
shift = 0.01 * dot_length


def weight(center):
    return np.exp(-(grid - center)**2 / dot_length**2)


w0, wp, wm = weight(0), weight(shift), weight(-shift)
rows = np.array([w0, (wp - wm) / (2 * shift), (wp - 2*w0 + wm) / shift**2])
cov = rows @ rows.T
cov *= sigma**2 / cov[0, 0]
rms_slope = np.sqrt(cov[1, 1])
known = cov[:2, :2]
conditional = cov[2, 2] - cov[2, :2] @ np.linalg.solve(known, cov[:2, 2])
a_typ = np.sqrt(2) * sigma / dot_length**2
assert abs(rms_slope / (sigma / dot_length) - 1) < 1e-3
assert abs(np.sqrt(conditional) / a_typ - 1) < 1e-3

# Typical curvature in the example; the next order is kappa^2
kappa = a_typ * d / s**2
P_adverse = evolve(curved(a_typ, 0, dot_length), v_max)
P_helpful = evolve(curved(-a_typ, 0, dot_length), v_max)
P_across = evolve(curved(0, a_typ, dot_length), v_max)
for P_num, sign in ((P_adverse, 1), (P_helpful, -1)):
    ratio = np.log(P_num) / np.log(eps)
    assert abs(ratio - (1 - sign * kappa / 2)) < 1.5 * kappa**2
assert abs(np.log(P_across / eps)) < abs(np.log(P_adverse / eps))
v_reduced = v_max * (1 - kappa / 2)
P_reduced = evolve(curved(a_typ, 0, dot_length), v_reduced)
allowed = 1.5 * kappa**2 * np.log(1 / eps) / (1 - kappa / 2)
assert abs(np.log(P_reduced / eps)) < allowed

# Sudden start and stop on a finite path
end_size = abs(linear(half_path))
end_amp = hbar * v_max * s * d / (4 * end_size**3)
P_finite = evolve(linear, v_max, half_path)
finite_bound = 4 * end_amp * np.sqrt(eps) + 4 * end_amp**2
# ten percent covers higher orders of the endpoint expansion
assert abs(P_finite - eps) < 1.1 * finite_bound

# Mixing with higher orbitals: diagonalize oscillator plus valley states
g_mix = s * dot_length / (np.sqrt(2) * orbital)
levels = 20
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
H_orb = (np.kron(np.diag(np.arange(levels)) * orbital, np.eye(2))
         + np.kron(np.eye(levels), d * sx)
         + g_mix * orbital * np.kron(lower + lower.T, sy))
energies = np.linalg.eigvalsh(H_orb)
gap_orb = energies[1] - energies[0]
assert abs(gap_orb / (2 * d) - np.exp(-2 * g_mix**2)) < 0.04 * g_mix**2
v_orb_change = (gap_orb / (2 * d))**2 - 1

# Orbital excitation by a sudden start, from the overlap integral
density = np.exp(-grid**2 / dot_length**2)
overlap = np.sum(density * np.cos(mass * v_max * grid / hbar)) / density.sum()
P_start = 1 - overlap**2
assert abs(P_start / (mass * v_max**2 / (2 * orbital)) - 1) < 1e-3

# Thermal excitation during the pass
kT = k_B * temperature


def boltzmann(x):
    return np.exp(-2 * abs(linear(x)) / kT)


thermal_time = quad(boltzmann, -half_path, half_path, points=[0])[0] / v_max
T1_needed = thermal_time / eps


def rate(t, p):
    up = boltzmann(-half_path + v_max * t)
    return (up * (1 - p) - p) / T1_needed


duration = 2 * half_path / v_max
thermal = solve_ivp(rate, (0, duration), [0.0], rtol=1e-8, atol=1e-12,
                    max_step=duration / 300)
P_thermal = thermal.y[0, -1]
assert 0.85 * eps < P_thermal < eps
start_population = 1 / (1 + np.exp(2 * end_size / kT))
field_limit = 2 * d / (g_factor * mu_B)

print(f"hbar: {hbar:.5f} micro-eV ns")
print(f"Minimum coupling d: {d:.1f} micro-eV")
print(f"Minimum valley splitting 2d: {2*d:.1f} micro-eV")
print(f"Coupling slope s: {s:.1f} micro-eV/nm")
print(f"Length d/s: {d/s:.3f} nm")
print(f"Allowed excitation eps: {eps:.1e} (no unit)")
print(f"ln(1/eps): {np.log(1/eps):.4f} (no unit)")
print(f"Maximum speed, formula: {v_max:.3f} m/s")
print(f"Maximum speed, time evolution: {v_root:.3f} m/s")
print(f"Passage time d/(s v_max): {d/(s*v_max):.4f} ns")
for speed in (10.0, 20.0, 50.0):
    print(f"P at {speed:.0f} m/s, formula: {landau_zener(speed):.3e} (no unit)")
    print(f"P at {speed:.0f} m/s, evolution: {evolve(linear, speed):.3e} (no unit)")
print(f"P at 1.1 v_max: {evolve(linear, 1.1*v_max):.3e} (no unit)")
print(f"P at v_max if d is halved: {landau_zener(v_max, d/2):.4f} (no unit)")
print(f"General line, d: {d_line:.3f} micro-eV")
print(f"General line, P formula: {P_line_formula:.4e} (no unit)")
print(f"General line, P evolution: {P_line:.4e} (no unit)")
print(f"Curvature coefficient at v_max: {curvature_slopes[0]:.4f} (theory 1/2)")
print(f"Curvature coefficient at 2 v_max: {curvature_slopes[1]:.4f} (theory 1/2)")
print(f"Orbital energy: {orbital/1000:.1f} meV")
print(f"Transverse mass: {mass_ratio:.2f} electron masses")
print(f"Dot length: {dot_length:.2f} nm")
print(f"Rms coupling component sigma: {sigma:.1f} micro-eV")
print(f"Rms slope of a component: {rms_slope:.3f} micro-eV/nm")
print(f"Typical curvature: {a_typ:.4f} micro-eV/nm^2")
print(f"kappa for typical curvature: {kappa:.4f} (no unit)")
print(f"P at v_max, adverse curvature: {P_adverse:.3e} (no unit)")
print(f"P at v_max, helpful curvature: {P_helpful:.3e} (no unit)")
print(f"P at v_max, perpendicular curvature: {P_across:.3e} (no unit)")
print(f"Speed reduced for adverse curvature: {v_reduced:.2f} m/s")
print(f"P at reduced speed, adverse curvature: {P_reduced:.3e} (no unit)")
print(f"Half length of finite path: {half_path:.1f} nm")
print(f"Endpoint amplitude: {end_amp:.3e} (no unit)")
print(f"P at v_max on finite path: {P_finite:.4e} (no unit)")
print(f"Leading-order bound on finite-path change of P: {finite_bound:.2e} (no unit)")
print(f"Orbital mixing g: {g_mix:.4f} (no unit)")
print(f"Change of v_max by orbital mixing, strictly linear coupling: {100*v_orb_change:.2f} %")
print(f"Orbital excitation by sudden start: {P_start:.2e} (no unit)")
print(f"Temperature: {1000*temperature:.0f} mK")
print(f"Thermal energy kT: {kT:.3f} micro-eV")
print(f"Thermal upper population at path start: {start_population:.2e} (no unit)")
print(f"T1 at which thermal bound equals eps: {T1_needed:.2f} ns")
print(f"Thermal excitation at that T1: {P_thermal:.3e} (no unit)")
print(f"Field where Zeeman energy equals 2d (g=2): {field_limit:.4f} T")
print("ALL CHECKS PASSED")
```

It prints:

```
hbar: 0.65821 micro-eV ns
Minimum coupling d: 10.0 micro-eV
Minimum valley splitting 2d: 20.0 micro-eV
Coupling slope s: 3.0 micro-eV/nm
Length d/s: 3.333 nm
Allowed excitation eps: 1.0e-03 (no unit)
ln(1/eps): 6.9078 (no unit)
Maximum speed, formula: 23.032 m/s
Maximum speed, time evolution: 23.032 m/s
Passage time d/(s v_max): 0.1447 ns
P at 10 m/s, formula: 1.232e-07 (no unit)
P at 10 m/s, evolution: 1.229e-07 (no unit)
P at 20 m/s, formula: 3.510e-04 (no unit)
P at 20 m/s, evolution: 3.509e-04 (no unit)
P at 50 m/s, formula: 4.150e-02 (no unit)
P at 50 m/s, evolution: 4.151e-02 (no unit)
P at 1.1 v_max: 1.874e-03 (no unit)
P at v_max if d is halved: 0.1778 (no unit)
General line, d: 8.295 micro-eV
General line, P formula: 8.6226e-03 (no unit)
General line, P evolution: 8.6226e-03 (no unit)
Curvature coefficient at v_max: 0.5021 (theory 1/2)
Curvature coefficient at 2 v_max: 0.5009 (theory 1/2)
Orbital energy: 1.0 meV
Transverse mass: 0.19 electron masses
Dot length: 20.03 nm
Rms coupling component sigma: 60.0 micro-eV
Rms slope of a component: 2.996 micro-eV/nm
Typical curvature: 0.2116 micro-eV/nm^2
kappa for typical curvature: 0.2351 (no unit)
P at v_max, adverse curvature: 1.948e-03 (no unit)
P at v_max, helpful curvature: 3.414e-04 (no unit)
P at v_max, perpendicular curvature: 1.145e-03 (no unit)
Speed reduced for adverse curvature: 20.32 m/s
P at reduced speed, adverse curvature: 8.502e-04 (no unit)
Half length of finite path: 30.0 nm
Endpoint amplitude: 1.531e-04 (no unit)
P at v_max on finite path: 9.9470e-04 (no unit)
Leading-order bound on finite-path change of P: 1.95e-05 (no unit)
Orbital mixing g: 0.0425 (no unit)
Change of v_max by orbital mixing, strictly linear coupling: -0.72 %
Orbital excitation by sudden start: 2.87e-07 (no unit)
Temperature: 100 mK
Thermal energy kT: 8.617 micro-eV
Thermal upper population at path start: 7.46e-10 (no unit)
T1 at which thermal bound equals eps: 26.77 ns
Thermal excitation at that T1: 9.521e-04 (no unit)
Field where Zeeman energy equals 2d (g=2): 0.1728 T
ALL CHECKS PASSED
```
